# Valley splitting by a sharp silicon heterointerface to first order

## Definitions and conventions

The conduction band of silicon under biaxial tension has two low valleys, at wave numbers \(+k_0\) and \(-k_0\) along the growth direction \(z\). An electron confined along \(z\) would have equal energies in the two valleys if nothing transferred the wave number \(2k_0\). A sharp interface does so, and the ground level becomes a pair separated by the valley splitting \(E_{\rm VS}\).

The barrier occupies \(z<0\) and the silicon channel \(z>0\). A field \(F\) presses the electron against the barrier with a force of magnitude \(eF\):

\[
V(z)=U_0\,\Theta(-z)+eFz .
\]

Far inside the barrier this potential falls below the electron's energy, so the electron can in principle leak out. The leakage is estimated at the end and is negligible; the state is treated as bound, with \(\psi=0\) deep in the barrier. The interface is flat, \(F\) is uniform, and there is one electron. Spin-orbit coupling and the four in-plane valleys are left out. The envelope \(\psi(z)\) is real, with \(\int\psi^2dz=1\), and \(m\) is the longitudinal mass.

A simple first guess is that the splitting is proportional to the Fourier component of the potential at \(2k_0\). What enters at first order is the Fourier component of the potential multiplied by \(\psi^2\). The two statements agree in form when \(\psi^2\) is nearly constant across the interface. Even then \(\psi(0)^2\) depends on the potential, so the splitting need not grow with the barrier height.

## A solvable crystal model

Let each atomic layer carry one amplitude \(\psi_n\), at \(z_n=(n+\tfrac12)d\), with \(d=a/4\) and \(a\) the lattice constant. Define \(\theta=k_0d\), \(s=\sin\theta\), \(c=\cos\theta\), and the neighbour average \((C\psi)_n=(\psi_{n+1}+\psi_{n-1})/2\). The Hamiltonian is

\[
H=W(C-c)^2+V(z_n).
\]

On a plane wave \(C\) gives \(\cos kd\), so the band is \(E(k)=W(\cos kd-\cos\theta)^2\), with minima of energy zero at \(\pm k_0\). For \(k=k_0+q\) with small \(q\), \(\cos kd-\cos\theta\approx-s\,qd\). Requiring \(E\approx\hbar^2q^2/2m\) fixes

\[
W=\frac{\hbar^2}{2m\,d^2s^2}.
\]

## First order in the intervalley potential

Divide the states into those with \(k>0\) and those with \(k<0\), with projectors \(P_+\) and \(P_-\). Write \(H=D+\lambda X\), where

\[
X=P_+VP_-+P_-VP_+
\]

transfers the electron between the halves, \(D\) contains everything else, and \(\lambda=1\) in the actual problem.

Let \(\varphi\) be the ground state of \(D\) in the positive half. Since \(H\) is real, \(\varphi^*\) lies in the negative half and has the same energy. Degenerate perturbation theory in this pair gives the matrix

\[
\begin{pmatrix}\varepsilon&\lambda\Delta\\ \lambda\Delta^*&\varepsilon\end{pmatrix},
\qquad \Delta=\langle\varphi|V|\varphi^*\rangle ,
\]

with eigenvalues \(\varepsilon\pm\lambda|\Delta|\). At \(\lambda=1\), therefore,

\[
E_{\rm VS}=2|\Delta| .
\]

The order of the next term follows from a sign change. With \(\Sigma=P_+-P_-\), one has \(\Sigma D\Sigma=D\) and \(\Sigma X\Sigma=-X\), so \(\Sigma\) maps \(H(\lambda)\) to \(H(-\lambda)\). In the effective two-state matrix, \(\Sigma\) leaves the diagonal entries alone and reverses the off-diagonal ones. The diagonal entries are therefore even in \(\lambda\), and the off-diagonal ones are odd. Complex conjugation exchanges the valleys and keeps the two diagonal entries equal. Second order thus moves both levels together, and the first correction to the splitting is of order \(\lambda^3\).

This was tested by diagonalizing \(D+\lambda X\). The quantity \(E_{\rm VS}(\lambda)/\lambda-2|\Delta|\) should vary as \(\lambda^2\); its values at \(\lambda=1/2\) and \(1/4\) have the ratio 4.010.

## The slow envelope

When confinement is gentle, \(\varphi\) is concentrated near \(k_0\), and \(\varphi\approx\psi e^{ik_0z}\). Both factors in \(\langle\varphi|V|\varphi^*\rangle\) then carry \(e^{-ik_0z}\), one from the conjugated bra and one from \(\varphi^*\). Hence

\[
\Delta\approx d\sum_n V(z_n)\,\psi(z_n)^2e^{-2ik_0z_n}. \tag{1}
\]

The components that this form misrepresents lie far from \(k_0\), where the band energy is of order \(W\). A step mixes them in with amplitude of order \(U_0/W\), which estimates the relative error.

Adding a constant to \(V\) does not change the original matrix element, because \(\varphi\) and \(\varphi^*\) are orthogonal. In (1) this holds approximately; the zero of \(V\) is kept at the channel edge.

## The sharp step

First take \(\psi^2\approx\psi(0)^2\) over the few barrier layers that matter. They have \(n\le-1\); put \(n=-1-j\), so that \(z_n=-(j+\tfrac12)d\). The sum is

\[
\sum_{j=0}^{\infty}e^{2i\theta(j+1/2)}
=\frac{e^{i\theta}}{1-e^{2i\theta}}
=\frac{1}{e^{-i\theta}-e^{i\theta}}=\frac{i}{2s},
\]

where the slow decay of the envelope supplies convergence. Therefore

\[
|\Delta|\approx U_0\psi(0)^2\,\frac{d}{2\sin k_0d}. \tag{2}
\]

The linear part of \(V\) contributes less. The product \(eFz\,\psi^2\) is smooth at \(z=0\) up to its second derivative, whereas the step makes \(V\psi^2\) itself jump, and a weaker singularity has a smaller Fourier component at large wave number.

For \(d\to0\) at fixed \(k_0\), (2) becomes \(U_0\psi(0)^2/(2k_0)\), the result for a continuum without atomic structure.

The decay of the envelope can be restored. In the barrier \(\psi^2\approx\psi(0)^2e^{2\kappa z}\), with \(\hbar^2\kappa^2/2m=U_0-E_1\) and \(E_1\) the confinement energy. Each term gains \(e^{-2\kappa d(j+1/2)}\), and the same geometric sum gives \(1/[2\sinh(\kappa d-i\theta)]\). Since \(|\sinh(x-i\theta)|^2=\sinh^2x+\sin^2\theta\), (2) is multiplied by

\[
R=\frac{s}{\sqrt{s^2+\sinh^2\kappa d}} . \tag{3}
\]

## Force balance removes the barrier height

The envelope obeys \(-(\hbar^2/2m)\psi''+V\psi=E_1\psi\). Multiply by \(\psi'\) and integrate over all \(z\). The terms \(\psi''\psi'=(\psi'^2)'/2\) and \(\psi\psi'=(\psi^2)'/2\) integrate to zero for a bound state. What remains is \(\tfrac12\int V(\psi^2)'dz=0\), and by parts \(\int V'\psi^2dz=0\). Here \(V'=-U_0\delta(z)+eF\), so

\[
U_0\psi(0)^2=eF .
\]

The mean push of the barrier balances the field. Inserting this in (2),

\[
E_{\rm VS}\approx\frac{eF\,d}{\sin k_0d}
\;\longrightarrow\;\frac{eF}{k_0}\quad(k_0d\to0). \tag{4}
\]

A higher barrier gives a larger Fourier component but a smaller interface density, and the product is fixed by the field. This holds for a single interface. In a narrow well with two active interfaces, the force balance involves both, and their contributions to \(\Delta\) interfere.

## The opposite limit: an impenetrable barrier

Equation (4) was derived for \(U_0\ll W\). The limit \(U_0\to\infty\) can be treated without first-order theory in the layer model. Number the channel layers \(j=1,2,\dots\). Since \(H\) couples layers up to two apart, the wall requires \(\psi_0=\psi_{-1}=0\).

Write \(\psi_j={\rm Re}[A(j)e^{i\theta j}]\) with \(A\) slow. Close to the wall, energy and field are negligible and \((C-c)^2\psi=0\). Because \((C-c)\,je^{i\theta j}=is\,e^{i\theta j}\) and \((C-c)e^{i\theta j}=0\), the solution is \(A=\alpha+\beta j\). With \(\beta=b_1+ib_2\), the wall conditions read:

- At \(j=0\): \({\rm Re}\,\alpha=0\), so \(\alpha=i\alpha_2\).
- At \(j=-1\): \({\rm Re}[(\alpha-\beta)e^{-i\theta}]=0\), so \(\alpha_2s=b_1c+b_2s\).

Using \(b_1=(\beta+\beta^*)/2\) and \(ib_2=(\beta-\beta^*)/2\),

\[
\alpha=\tfrac12\Big(1+\frac{ic}{s}\Big)\beta-v\beta^*,\qquad
v=\tfrac12\Big(1-\frac{ic}{s}\Big),\quad |v|=\frac1{2s}. \tag{5}
\]

The term in \(\beta^*\) couples the valleys.

Away from the wall, expand the band in the phase \(q\) per layer: \(W(-sq-cq^2/2)^2\approx W(s^2q^2+scq^3)\). With \(q\to-i\,d/dj\) and \(g=eFd\), and with a constant energy dropped,

\[
EA=-Ws^2A''+iWsc\,A'''+gjA .
\]

Let \(A_0\) be the real, normalized solution without the cubic term and with \(A_0(0)=0\), of energy \(E_0\). To leading order \(A=e^{i\chi}A_0\), so \(\beta=e^{i\chi}A_0'(0)\). Multiply the equation for \(A\) by \(A_0\), subtract \(A\) times the equation for \(A_0\), and integrate from 0 to infinity. The second-derivative terms leave \(-Ws^2A_0'(0)\alpha\). In the cubic term, \(\int A_0A_0'''dj=-\int A_0'A_0''dj=A_0'(0)^2/2\). Dividing by \(e^{i\chi}\) and using (5),

\[
E-E_0=Ws^2A_0'(0)^2\Big[-\tfrac12-\frac{ic}{2s}+ve^{-2i\chi}+\frac{ic}{2s}\Big].
\]

The imaginary terms cancel. The energy is real when \(ve^{-2i\chi}=\pm1/(2s)\), which selects two standing waves. Their separation is \(WsA_0'(0)^2\).

Multiplying the equation for \(A_0\) by \(A_0'\) and integrating gives \(Ws^2A_0'(0)^2=g\), the force balance at a hard wall. The splitting is therefore \(g/s=eFd/\sin k_0d\), the same as (4). The two limits agree at leading order in a weak field. For intermediate heights this derivation makes no statement; diagonalization supplies the evidence below.

## Grading and atomic steps

Suppose the barrier rises in \(N\) equal steps on successive layers. Each step contributes as in (2), with phase \(e^{2i\theta j}\) set by its position and weight set by \(\psi^2\) there. If \(\psi^2\) is the same at all steps, the splitting at fixed field is multiplied by

\[
G_N=\left|\frac1N\sum_{j=0}^{N-1}e^{2i\theta j}\right|
=\left|\frac{\sin N\theta}{N\sin\theta}\right| . \tag{6}
\]

This is the sense in which the splitting is proportional to the potential's Fourier component: the profile changes while the total force stays fixed.

A lateral atomic step acts similarly. If half of a dot lies over an interface displaced by \(d\), the average coupling is \(\Delta(1+e^{2i\theta})/2\), whose magnitude is \(|\Delta\cos\theta|\). This assumes equal weights and a lateral state too stiff to move off the step.

## What the real crystal changes

In a crystal, \(e^{-2ik_0z}\) in (1) is replaced by \(f(z)\), the complex conjugate of the in-plane average \(\rho(z)\) of the squared Bloch function \(\psi_{k_0}^2\). Silicon has a screw operation \(S\): a quarter turn about \(z\) with a shift \(a/4\) along \(z\). It leaves a wave vector along \(z\) unchanged, so a nondegenerate state obeys \(S\psi_{k_0}=\mu\psi_{k_0}\).

Four applications give a translation by \(a\), so \(\mu^4=e^{-ik_0a}\), and \(\mu\) is \(e^{-ik_0a/4}\) times a rotation factor \(\pm1\) or \(\pm i\). Vertical mirror or glide planes reverse the turn and so pair \(+i\) with \(-i\) in degenerate states. The nondegenerate valley band has \(\pm1\), hence \(\mu^2=e^{-ik_0a/2}\). In-plane averaging removes the turn and any sideways shift:

\[
\rho(z-a/4)=e^{-2ik_0a/4}\rho(z).
\]

Thus \(\rho=e^{2ik_0z}\) times a function of period \(a/4\), and

\[
f(z)=\sum_M C_M\,e^{-i(2k_0+8\pi M/a)z}.
\]

The layer model has the right period, but its weights \(C_M\) all have magnitude one. For a step at \(z=0\), integrating each exponential over the barrier gives

\[
E_{\rm VS}\approx2eF\left|\sum_M\frac{C_M}{2k_0+8\pi M/a}\right| . \tag{7}
\]

## Worked example

Take a Si/SiGe channel with rough typical parameters: \(U_0=0.15\) eV, \(F=0.05\) MV/cm, \(m=0.92\,m_0\), \(a=0.543\) nm and \(k_0=0.85\,(2\pi/a)\). Then \(d=0.13575\) nm, \(\theta=1.335\), \(eF=5.00\) meV/nm and \(W=2.377\) eV, so \(U_0/W=0.063\).

The envelope equation gives \(E_1=20.95\) meV and \(\psi(0)^2=0.03334\) nm\(^{-1}\). The barrier force is \(150\times0.03334=5.00\) meV/nm, as force balance requires. With \(\cos\theta=0.2334\) and \(\sin\theta=0.9724\), (4) gives

\[
E_{\rm VS}=\frac{5.00\times0.13575}{0.9724}=0.698\ {\rm meV}.
\]

Diagonalization of the layer Hamiltonian also gives 0.698 meV. The first-order matrix element gives 0.687 meV, 1.6% lower, and the envelope sum (1) gives 0.678 meV, 3.0% lower. Equation (3) accounts for the last value: \(\kappa d=\sqrt{(U_0-E_1)/W}/s=0.240\), so \(R=0.970\) and \(0.970\times0.698=0.677\) meV. The close agreement of (4) with diagonalization is thus better than its first-order derivation guarantees.

At the same field, barriers of 0.10, 0.15, 0.50 and 3.00 eV all give 0.698 meV by diagonalization. At 3.00 eV the first-order splitting \(2|\Delta|\) has fallen to 0.487 meV. The shortfall grows gradually with \(U_0/W\), which is 1.26 here. First-order theory fails there, while (4) survives. Halving the field at \(U_0=0.15\) eV halves the splitting, to 0.349 meV.

For graded interfaces at the same \(U_0\) and \(F\):

| Steps \(N\) | Diagonalized (meV) | Sum (1) (meV) | \(G_N\) |
|---|---|---|---|
| 1 | 0.698 | 0.678 | 1.000 |
| 2 | 0.228 | 0.221 | 0.233 |
| 3 | 0.223 | 0.217 | 0.261 |
| 4 | 0.190 | 0.186 | 0.208 |

Two steps reduce the splitting to 0.326 of its sharp value, not to 0.233. The sum (1), which contains the variation of \(\psi^2\), follows the reduction. With \(U_0\) divided by 16 and \(F\) by 64, the envelope is four times longer, and the diagonalized ratios for \(N=2,3,4\) become 0.241, 0.265 and 0.214, close to \(G_N\).

A two-dimensional diagonalization of a 21 nm wide dot with one atomic step under its middle gives 0.165 meV, or 0.236 of the flat value, against \(|\cos\theta|=0.233\).

## Comparison with real devices

The barrier, field and masses are in the range of Si/SiGe spin-qubit channels, but 0.70 meV is a property of the layer model. Measured splittings in such devices are, roughly, from a few hundredths to a few tenths of a meV. One broken assumption is the unit Bloch weight. A local empirical pseudopotential for bulk silicon gives \(C_0=-0.162\), \(C_{-1}=-0.020\) and \(C_1=0.004\), and confirms that the weights forbidden by the screw axis vanish numerically. With \(2k_0=19.67\) nm\(^{-1}\) and \(8\pi/a=46.29\) nm\(^{-1}\), (7) gives

\[
10.0\left|\frac{-0.1616}{19.67}+\frac{-0.0197}{-26.61}+\frac{0.0042}{65.96}\right|
\approx0.074\ {\rm meV},
\]

about nine times less than the layer model. Moving the step within one layer spacing varies this between 0.074 and 0.091 meV. These weights use the form factors \(-0.21\), \(0.04\) and \(0.08\) Ry and plane waves with \(|k+G|^2<30\,(2\pi/a)^2\). A larger basis moves \(C_1\) to 0.0038 and the estimate to 0.075 meV. The choice of form factors matters more: the set \(-0.224\), \(0.055\), \(0.072\) Ry gives \(C_0\approx-0.21\) and about 0.10 meV. The estimate is of first order in the barrier potential, and the admixture of other Bloch states can change it by tens of percent. It also treats the barrier as a structureless step and ignores strain and the different atomic potential of germanium, so it gives a size, not a prediction.

Real interfaces are also graded, stepped and disordered. Grading can remove most of the splitting, as shown above, and so can an atomic step under a laterally stiff dot. In a softer dot the electron shifts toward the side of the step where its energy is lower, and the step then removes less. For disorder, consider a barrier with germanium fraction \(x=0.30\) under a dot of density proportional to \(e^{-r^2/l^2}\), \(l=20\) nm. Each layer has one atom per area \(a^2/2\), and the density-weighted composition has the rms fluctuation

\[
\sigma=\sqrt{x(1-x)\,\frac{a^2/2}{2\pi l^2}}=0.0035 .
\]

Random sampling of 400 layers gives 0.0038, about two statistical standard errors higher. A layer's potential fluctuates by \(\sigma U_0/x\), and independent layers add in quadrature with weights \(d\psi_n^2\). The resulting splitting scale is 0.016 meV with unit Bloch weights. Two factors keep it small: the dot averages over many atoms in each layer, and little of the electron enters the alloy. Germanium inside the channel would raise it, as would a graded interface that lets more of the electron into the alloy. Since grading also weakens the regular coupling, disorder then matters relatively more.

The other neglected effects are smaller or limit the use of the model:

- A second barrier beginning near \(z=10\) nm changes the splitting by no more than about 0.2%, depending on the exact layer at which it begins.
- Tunnelling out through the tilted barrier, 25.8 nm long at energy \(E_1\), is suppressed by a semiclassical factor of about \(e^{-61}\).
- The field is well below the breakdown field of silicon, roughly 0.3 MV/cm.
- An electron sheet of \(3.2\times10^{11}\) cm\(^{-2}\) would screen the whole field. Its Fermi energy, 2.0 meV with both valleys filled, exceeds the splitting. The uniform-field result is therefore meant for a nearly empty channel or a single-electron dot.
- Thermal energy is 0.009 meV at 0.1 K and 0.34 meV at 4 K. At 300 K it is 26 meV, above even the 17.6 meV spacing to the next subband. The splitting is thermally resolved only when it is well above the thermal energy; for the crystal estimate of 0.074 meV this already fails at 4 K.

Within this model, for a flat, atomically sharp interface that dominates alone, a larger field raises the splitting in proportion, and raising the barrier at fixed field does not change it. For a graded interface the proportionality to the field is only approximate, and the barrier height does matter. A higher barrier makes \(\psi^2\) fall faster across the steps, so their contributions cancel less. With two steps the splitting is 0.206, 0.228 and 0.328 meV for barriers of 0.10, 0.15 and 0.50 eV. In a real crystal even the sharp-step independence of the barrier height holds only at the first-order level of (7). The complete numerical values are in the numerical output.

## Values computed for the example and the checks

```
lattice constant 0.543 nm, layer spacing d 0.13575 nm
k0 9.8356 1/nm (0.85 of 2pi/a), k0 d 1.3352 rad
masses: longitudinal 0.92, transverse 0.19 m0
barrier U0 0.150 eV, field 0.050 MV/cm
force eF 5.000 meV/nm, band scale W 2.3768 eV
U0/W 0.0631
envelope ground energy 20.951 meV
next subband above ground pair 17.61 meV
interface density psi(0)^2 0.03334 1/nm
U0 psi(0)^2 5.0013 meV/nm
splitting, full diagonalization 0.6983 meV
splitting, first-order matrix element 0.6871 meV
splitting, envelope sum 0.6775 meV
splitting, eF d/sin(k0 d) 0.6980 meV
structureless continuum eF/k0 0.5084 meV
correction ratio for halved intervalley part 4.010
barrier 0.10 eV: full splitting 0.6983 meV
barrier 0.15 eV: full splitting 0.6983 meV
barrier 0.50 eV: full splitting 0.6983 meV
barrier 3.00 eV: full splitting 0.6983 meV
barrier 3.00 eV: first-order splitting 0.4866 meV
half field: full splitting 0.3491 meV
grading: steps, full meV, envelope sum meV, slow ratio, factor
  1 0.6983 0.6775 1.0000 1.0000
  2 0.2275 0.2209 0.2406 0.2334
  3 0.2227 0.2173 0.2648 0.2607
  4 0.1900 0.1864 0.2135 0.2080
dot with atomic step: width 21 nm, splitting 0.1650 meV
atomic-step ratio 0.2362, |cos(k0 d)| 0.2334
pseudopotential valley minimum 0.85 of 2pi/a
Bloch weight at 2k0: -0.1616
Bloch weights at 2k0-8pi/a, 2k0+8pi/a: -0.0197, 0.0042
largest forbidden Bloch weight 7.1e-14
splitting with Bloch weights, mid-layer step 0.0744 meV
  range over step position 0.0744 to 0.0905 meV
alloy: Ge fraction 0.30, dot length 20 nm
layer composition rms: formula 0.00351, sampled 0.00375
alloy-disorder splitting scale 0.0160 meV
lower interface at 10.05 nm: relative change 1.1e-03
tunnel exit length 25.81 nm, WKB exponent 60.7
field-screening density 3.233e+11 1/cm2 (eps_r 11.7)
Fermi energy at that density, two valleys 2.037 meV
thermal energy: 0.1 K 0.0086, 4 K 0.3447, 300 K 25.85 meV
temperature where kT equals full splitting 8.10 K
```
